# The Relativistic Hartree Energy and Its Magnetostatic Term: test program

```python
"""
Result under test (Hartree atomic units, Gaussian fields, electron charge -1):
the transverse Hartree energy of a stationary Dirac determinant is
    E_T = -(1/2c^2) double integral of j.j'/|r-r'| = -W,  W = integral B^2/(8 pi),
it is zero for filled Kramers pairs, while transverse exchange is not.
Symbols: j = c psi^+ alpha psi (number current), n = density,
rho = 4 pi r^2 n, Z = nuclear charge, g = sqrt(1-(Z/c)^2).
For the Dirac 1s orbital: j = Z n sin(theta) phi_hat and
W = (4 Z^3/9c^2) Gamma(4g+1)/Gamma(2g+1)^2 B_{1/2}(2g+2,2g-1).
For 1s^2 the transverse Hartree energy is 0 and the exchange energy is +6W.
"""
import numpy as np
from scipy import constants as const
from scipy.special import gammaln, gammainc, gammaincc, betainc, betaln

c = 1.0 / const.fine_structure
EV = const.physical_constants["Hartree energy in eV"][0]
ANG = const.physical_constants["Bohr radius"][0] * 1e10
Z = 50.0
rng = np.random.default_rng(12345)

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
alpha = np.zeros((3, 4, 4), complex)
alpha[:, :2, 2:] = sigma
alpha[:, 2:, :2] = sigma
beta_matrix = np.diag([1.0, 1.0, -1.0, -1.0])


def g_of(charge):
    return np.sqrt(1.0 - (charge / c) ** 2)


def rho(r, charge):
    """Normalized radial density of the Dirac 1s orbital."""
    g = g_of(charge)
    return np.exp((2*g + 1)*np.log(2*charge) - gammaln(2*g + 1)
                  + 2*g*np.log(r) - 2*charge*r)


def angular_pair(unit, charge):
    """Both 1s spinors (last index: spin up, down), each of unit density."""
    g = g_of(charge)
    q = (1.0 - g) * c / charge
    upper = np.broadcast_to(np.eye(2, dtype=complex), (len(unit), 2, 2))
    lower = 1j * q * np.einsum("na,ast->nst", unit, sigma)
    return np.concatenate([upper, lower], axis=1) / np.sqrt(1 + q*q)


def orbital_pair(points, charge):
    r = np.linalg.norm(points, axis=1)
    amplitude = np.sqrt(rho(r, charge) / (4*np.pi*r*r))
    return angular_pair(points / r[:, None], charge) * amplitude[:, None, None]


def alpha_elements(psi):
    """Matrix elements psi_i^+ alpha_a psi_j, index order (point, a, i, j)."""
    moved = np.einsum("ast,ntj->nasj", alpha, psi)
    return np.einsum("nsi,nasj->naij", psi.conj(), moved)


def random_units(count):
    v = rng.normal(size=(count, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


def gradient(function, points, step):
    """Fourth-order central differences; first index is the direction."""
    parts = []
    for a in range(3):
        d = np.zeros(3)
        d[a] = step
        parts.append((8*(function(points + d) - function(points - d))
                      - function(points + 2*d) + function(points - 2*d))
                     / (12*step))
    return np.array(parts)


# The orbital solves the Dirac equation with energy g c^2.
points = random_units(30) * rng.uniform(0.3, 3.0, size=(30, 1)) / Z
radii = np.linalg.norm(points, axis=1)
psi = orbital_pair(points, Z)
grad_psi = gradient(lambda p: orbital_pair(p, Z), points, 1e-3 / Z)
h_psi = (-1j*c*np.einsum("ast,antj->nsj", alpha, grad_psi)
         + c*c*np.einsum("st,ntj->nsj", beta_matrix, psi)
         - (Z / radii)[:, None, None] * psi)
residual = np.max(np.abs(h_psi - g_of(Z)*c*c*psi)) / (Z*Z*np.max(np.abs(psi)))
assert residual < 1e-6

# Its current is Z n sin(theta) phi_hat.
density = rho(radii, Z) / (4*np.pi*radii**2)
j_up = c * alpha_elements(psi)[:, :, 0, 0].real
j_formula = (Z*density/radii)[:, None] * np.cross([0.0, 0.0, 1.0], points)
current_error = np.max(np.abs(j_up - j_formula)) / np.max(np.abs(j_up))
assert current_error < 1e-11

# The current of a tilted-spin stationary state has no divergence.
spin = np.array([0.8, 0.6*np.exp(0.7j)])


def tilted_current(p):
    m = alpha_elements(orbital_pair(p, Z))
    return c * np.einsum("i,naij,j->na", spin.conj(), m, spin).real


grad_j = gradient(tilted_current, points, 1e-3 / Z)
divergence = np.max(np.abs(np.einsum("ana->n", grad_j))) / np.max(np.abs(grad_j))
assert divergence < 1e-7

# Time reversal keeps the density and reverses the current of any spinor.
any_spinor = rng.normal(size=(50, 4, 1)) + 1j*rng.normal(size=(50, 4, 1))
reversal = np.kron(np.eye(2), -1j*sigma[1])
partner = np.einsum("st,ntj->nsj", reversal, any_spinor.conj())
assert np.allclose(np.sum(abs(any_spinor)**2, 1), np.sum(abs(partner)**2, 1))
assert np.allclose(alpha_elements(any_spinor), -alpha_elements(partner))

# Full p3/2 subshell: no current.  One electron removed: current appears.
unit = random_units(200)
x, y, z = unit.T
y_plus = -np.sqrt(3/(8*np.pi)) * (x + 1j*y)
y_zero = np.sqrt(3/(4*np.pi)) * z + 0j
y_minus = np.sqrt(3/(8*np.pi)) * (x - 1j*y)
none = np.zeros_like(y_zero)
s1, s2 = np.sqrt(1/3), np.sqrt(2/3)
big = np.array([[y_plus, s2*y_zero, s1*y_minus, none],
                [none, s1*y_plus, s2*y_zero, y_minus]]).transpose(2, 0, 1)
small = 0.3j * np.einsum("na,ast,ntm->nsm", unit, sigma, big)
shell = alpha_elements(np.concatenate([big, small], axis=1))
shell_currents = np.einsum("namm->nam", shell).real
full_shell = np.max(np.abs(shell_currents.sum(axis=2)))
broken_shell = np.max(np.abs(shell_currents[:, :, 1:].sum(axis=2)))
assert full_shell < 1e-13 and broken_shell > 1e-3


# Magnetostatics on a radial grid; A_phi = -a(r) sin(theta).
def vector_potential(r, charge):
    g, t = g_of(charge), 2*charge*r
    inner = (2*g + 1)/(2*charge) * gammainc(2*g + 2, t)
    outer = (2*charge)**2/(2*g*(2*g - 1)) * gammaincc(2*g - 1, t)
    return charge/(3*c) * (inner/r**2 + r*outer)


nodes, weights = np.polynomial.legendre.leggauss(400)
s = (nodes + 1)/2


def radial_grid(charge):
    r = 4*s/(1 - s)/(2*charge)
    return r, weights/2 * 4/(1 - s)**2/(2*charge)


def field_and_coupling(source_charge, charge):
    """B^2/(8 pi) energy of a field made by source_charge, and its coupling
    (1/c) integral j.A to the current of the orbital with the given charge."""
    r, w = radial_grid(charge)
    h = 1e-3*r

    def ra(u):
        return u*vector_potential(u, source_charge)

    slope = (8*(ra(r + h) - ra(r - h)) - ra(r + 2*h) + ra(r - 2*h))/(12*h)
    a = vector_potential(r, source_charge)
    field = np.sum(w*(2*a*a + slope**2)/3)
    coupling = -(2*charge/(3*c))*np.sum(w*rho(r, charge)*a)
    return field, coupling


def closed_form(charge):
    g = g_of(charge)
    p, q = 2*g + 2, 2*g - 1
    log_factor = gammaln(4*g + 1) - 2*gammaln(2*g + 1) + betaln(p, q)
    return 4*charge**3/(9*c*c)*np.exp(log_factor)*betainc(p, q, 0.5)


W = closed_form(Z)
field, coupling = field_and_coupling(Z, Z)
assert abs(field/W - 1) < 1e-6
assert abs(coupling/(-2*W) - 1) < 1e-6
trials = {f: sum(field_and_coupling(f*Z, Z)) for f in (0.8, 1.2)}
assert all(value > -W*(1 - 1e-4) for value in trials.values())
light_ratio = closed_form(1.0)*24*c*c
assert abs(light_ratio - 1) < 1e-3

r, w = radial_grid(Z)
g = g_of(Z)
U = np.sum(w*rho(r, Z)/r*gammainc(2*g + 1, 2*Z*r))
mean_r = np.sum(w*rho(r, Z)*r)
moment = (Z/(3*c)*mean_r)/(1/(2*c))
assert abs(np.sum(w*rho(r, Z)) - 1) < 1e-8
assert abs(moment - (1 + 2*g)/3) < 1e-8

# Six-dimensional sampling of the double integrals, straight from the spinors.
names = ["coulomb", "gaunt", "breit", "exchange_gaunt", "exchange_breit",
         "uniform_breit"]
samples = {name: [] for name in names}
pair_current = 0.0
pair_overlap = 0.0
for _ in range(8):
    count = 200000
    u1, u2 = random_units(count), random_units(count)
    r1 = rng.gamma(2*g + 1, 1/(2*Z), count)
    r2 = rng.gamma(2*g + 1, 1/(2*Z), count)
    apart = r1[:, None]*u1 - r2[:, None]*u2
    distance = np.linalg.norm(apart, axis=1)
    e = apart/distance[:, None]
    psi1, psi2 = angular_pair(u1, Z), angular_pair(u2, Z)
    v1, v2 = alpha_elements(psi1), alpha_elements(psi2)
    pair_current = max(pair_current, np.max(np.abs(np.einsum("naii->na", v1))))
    overlap = np.sum(psi1[:, :, 0].conj()*psi1[:, :, 1], axis=1)
    pair_overlap = max(pair_overlap, np.max(np.abs(overlap)))
    e1 = np.einsum("na,naij->nij", e, v1)
    e2 = np.einsum("na,naij->nij", e, v2)
    dot = np.sum(v1[:, :, 0, 0]*v2[:, :, 0, 0], axis=1).real
    along = (e1[:, 0, 0]*e2[:, 0, 0]).real
    xdot = np.einsum("naij,naji->n", v1, v2).real
    xalong = np.einsum("nij,nji->n", e1, e2).real
    half = 0.5/distance
    samples["coulomb"].append(half)
    samples["gaunt"].append(-half*dot)
    samples["breit"].append(-half*(dot + along)/2)
    samples["exchange_gaunt"].append(half*xdot)
    samples["exchange_breit"].append(half*(xdot + xalong)/2)
    samples["uniform_breit"].append(half*(1 + e[:, 0]**2)/2)

mean, error = {}, {}
for name in names:
    data = np.concatenate(samples[name])
    mean[name] = data.mean()
    error[name] = data.std()/np.sqrt(len(data))
targets = {"coulomb": U, "gaunt": -W, "breit": -W, "exchange_gaunt": 6*W,
           "exchange_breit": 6*W, "uniform_breit": 2*U/3}
for name, target in targets.items():
    # Sampling noise: five standard errors, each below two percent.
    assert error[name] < 0.02*abs(target), name
    assert abs(mean[name] - target) < 5*error[name], name
assert pair_current < 1e-13 and pair_overlap < 1e-13

print(f"Nuclear charge Z: {Z:.0f}")
print(f"Speed of light c: {c:.4f} atomic units")
print(f"Z/c: {Z/c:.5f}")
print(f"g = sqrt(1-(Z/c)^2): {g:.5f}")
print(f"1s energy without rest energy: {(g - 1)*c*c*EV:.1f} eV")
print(f"Mean radius of 1s: {mean_r*ANG:.5f} angstrom")
print(f"Magnetic moment of 1s: {moment:.5f} Bohr magnetons")
print(f"Dirac equation, relative residual: {residual:.1e}")
print(f"Current formula, relative error: {current_error:.1e}")
print(f"Divergence of current, relative: {divergence:.1e}")
print("One electron, 1s:")
print(f"  Coulomb Hartree U: {U*EV:.3f} eV")
print(f"  field energy W, closed form: {W*EV:.4f} eV = {W:.6f} hartree")
print(f"  field energy from B^2 quadrature: {field*EV:.4f} eV")
print(f"  current-field coupling: {coupling*EV:.4f} eV")
print(f"  transverse Hartree, field + coupling: {(field + coupling)*EV:.4f} eV")
print(f"  four-current Hartree U - W: {(U - W)*EV:.3f} eV")
print(f"  ratio W/U: {W/U:.5f}")
for factor, value in trials.items():
    print(f"  energy with trial field of charge {factor:.1f} Z: {value*EV:.4f} eV")
print("Six-dimensional sampling (value, standard error):")
for name, label in [("coulomb", "Coulomb Hartree, 1s"),
                    ("gaunt", "transverse Hartree, 1s, Gaunt kernel"),
                    ("breit", "transverse Hartree, 1s, Breit kernel"),
                    ("exchange_gaunt", "transverse exchange, 1s2, Gaunt kernel"),
                    ("exchange_breit", "transverse exchange, 1s2, Breit kernel")]:
    print(f"  {label}: {mean[name]*EV:.3f}, {error[name]*EV:.3f} eV")
control = mean["uniform_breit"]/mean["coulomb"]
print(f"  Breit/Gaunt ratio, control current n x_hat: {control:.4f}")
print("Two electrons, 1s2 (first order in Coulomb and Breit terms, unrelaxed orbitals):")
print(f"  largest |j|/(c n) of the pair: {pair_current:.1e}")
print(f"  Coulomb Hartree 4U: {4*U*EV:.3f} eV")
print(f"  Coulomb exchange -2U: {-2*U*EV:.3f} eV")
print(f"  transverse exchange 6W: {6*W*EV:.3f} eV = {6*W:.5f} hartree")
print(f"Full p3/2 subshell, largest current: {full_shell:.1e} (model units)")
print(f"p3/2 with one electron missing: {broken_shell:.3f} (model units)")
print(f"W divided by Z^3/(24 c^2) at Z=1: {light_ratio:.6f}")
for charge in (10.0, 30.0, 50.0, 80.0):
    value = closed_form(charge)
    ratio = value*24*c*c/charge**3
    print(f"Z={charge:.0f}: W = {value*EV:.4f} eV, W/(Z^3/24c^2) = {ratio:.4f}")
print("verified")
```

Output:

```
Nuclear charge Z: 50
Speed of light c: 137.0360 atomic units
Z/c: 0.36487
g = sqrt(1-(Z/c)^2): 0.93106
1s energy without rest energy: -35228.6 eV
Mean radius of 1s: 0.01515 angstrom
Magnetic moment of 1s: 0.95404 Bohr magnetons
Dirac equation, relative residual: 6.3e-10
Current formula, relative error: 2.8e-16
Divergence of current, relative: 4.4e-10
One electron, 1s:
  Coulomb Hartree U: 447.969 eV
  field energy W, closed form: 7.8702 eV = 0.289223 hartree
  field energy from B^2 quadrature: 7.8702 eV
  current-field coupling: -15.7403 eV
  transverse Hartree, field + coupling: -7.8702 eV
  four-current Hartree U - W: 440.099 eV
  ratio W/U: 0.01757
  energy with trial field of charge 0.8 Z: -6.9667 eV
  energy with trial field of charge 1.2 Z: -6.6942 eV
Six-dimensional sampling (value, standard error):
  Coulomb Hartree, 1s: 448.156, 0.306 eV
  transverse Hartree, 1s, Gaunt kernel: -7.842, 0.035 eV
  transverse Hartree, 1s, Breit kernel: -7.857, 0.023 eV
  transverse exchange, 1s2, Gaunt kernel: 47.205, 0.182 eV
  transverse exchange, 1s2, Breit kernel: 47.230, 0.117 eV
  Breit/Gaunt ratio, control current n x_hat: 0.6667
Two electrons, 1s2 (first order in Coulomb and Breit terms, unrelaxed orbitals):
  largest |j|/(c n) of the pair: 0.0e+00
  Coulomb Hartree 4U: 1791.877 eV
  Coulomb exchange -2U: -895.938 eV
  transverse exchange 6W: 47.221 eV = 1.73534 hartree
Full p3/2 subshell, largest current: 1.4e-17 (model units)
p3/2 with one electron missing: 0.072 (model units)
W divided by Z^3/(24 c^2) at Z=1: 1.000016
Z=10: W = 0.0605 eV, W/(Z^3/24c^2) = 1.0016
Z=30: W = 1.6540 eV, W/(Z^3/24c^2) = 1.0146
Z=50: W = 7.8702 eV, W/(Z^3/24c^2) = 1.0428
Z=80: W = 34.8608 eV, W/(Z^3/24c^2) = 1.1277
verified
```
